**Surface-wave wavelength and radial voltage between two sheaths**

The program tests \(k^2=k_0^2[1+(\delta/s)\tanh(d/\delta)]\) and \(V(0)/V(R)=1/J_0(kR)\). Here \(k\) is the radial wavenumber, \(k_0\) its vacuum value, \(\delta\) the collisionless skin depth, \(d\) the plasma half-thickness, \(s\) the thickness of each sheath, \(V\) the gap voltage and \(R\) the electrode radius. A finite-element eigenproblem for the layered field equation is compared with the matched-layer dispersion relation, the thin-sheath law, its two limits and its leading correction. The program also asserts the split of the plasma's inductance into a magnetic part and a part from radial electron inertia, and the division of voltage between plasma and sheath. A two-dimensional driven Maxwell solution must reproduce the Bessel-function voltage ratio between the centre and \(r=0.15\) m to one part in \(10^4\), and the centre-to-edge ratio to 4%. With collisions, the error left after the leading correction must be of second order. The output shows the centre-to-edge voltage ratio rising from 1.10 to 2.51 as the sheaths thin from 5 mm to 0.5 mm, against 1.03 for an empty gap. At a collision rate of ten times \(\omega\), the uncorrected law is 9% in error for \(k^2\).

## Verification by program

```python
"""Surface wave in a plate / sheath / plasma / sheath / plate reactor.

Result under test, for fields varying as exp(i omega t):
    k^2 = k0^2 * (1 + delta*tanh(d/delta)/s),   V(0)/V(R) = 1/J0(k R)
k: radial wavenumber; k0 = omega/c; d: plasma half-thickness;
s: thickness of each sheath; delta = c/omega_p: collisionless skin depth;
V(r): integral of Ez across the gap; R: electrode radius.
Conditions: large |permittivity|, k*s << 1, s >> delta*tanh(d/delta)/|permittivity|.
With collisions at rate nu, delta^2 becomes delta^2 * (1 - i*nu/omega).
All quantities are in SI units.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.constants import c, e, m_e, epsilon_0, pi
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros

ORDER = 10
UNIT_NODES = -np.cos(pi * np.arange(ORDER + 1) / ORDER)
QUAD_X, QUAD_W = leg.leggauss(ORDER + 4)
TO_COEFF = np.linalg.inv(leg.legvander(UNIT_NODES, ORDER))
BASIS = leg.legvander(QUAD_X, ORDER) @ TO_COEFF
SLOPE = np.array([leg.legval(QUAD_X, leg.legder(row))
                  for row in np.eye(ORDER + 1)]).T @ TO_COEFF


def assemble(edges, coefficients, operator):
    """Integrate coefficient * operator(u) * operator(v) over all elements."""
    size = ORDER * (len(edges) - 1) + 1
    matrix = np.zeros((size, size), dtype=np.result_type(*coefficients, float))
    for i, coefficient in enumerate(coefficients):
        half = (edges[i + 1] - edges[i]) / 2
        x = edges[i] + half * (QUAD_X + 1)
        values = operator(BASIS, SLOPE / half, x)
        block = slice(i * ORDER, (i + 1) * ORDER + 1)
        matrix[block, block] += coefficient * (
            values.T @ ((half * QUAD_W)[:, None] * values))
    return matrix


def value(u, du, x):
    return u


def derivative(u, du, x):
    return du


def radial_value(u, du, r):
    return np.sqrt(r)[:, None] * u


def radial_curl(u, du, r):
    return np.sqrt(r)[:, None] * (du + u / r[:, None])


def permittivity(density, nu=0.0):
    wp2 = density * e**2 / (epsilon_0 * m_e)
    if nu == 0:
        return 1 - wp2 / omega**2
    return 1 - wp2 / (omega * (omega - 1j * nu))


def axial_modes(kappa, half_plasma, sheath):
    """Eigenvalues k^2 and fields h(z), directly from the layered field equation."""
    edges = [0, half_plasma, half_plasma + sheath]
    inverse_eps = [1 / kappa, 1.0]
    mass = assemble(edges, [1.0, 1.0], value)
    weighted_mass = assemble(edges, inverse_eps, value)
    stiffness = assemble(edges, inverse_eps, derivative)
    mu, fields = np.linalg.eig(
        np.linalg.solve(k0**2 * mass - stiffness, weighted_mass))
    order = np.argsort(-abs(mu))[:2]
    return 1 / mu[order], fields[:, order]


def dispersion_k2(kappa, half_plasma, sheath):
    """Solve the matched-layer dispersion relation by fixed-point iteration."""
    k2 = 2 * k0**2 + 0j
    for _ in range(200):
        a_p = np.sqrt(k2 - kappa * k0**2)
        a_0 = np.sqrt(k2 - k0**2)
        k2 = k0**2 - a_p * np.tanh(a_p * half_plasma) / kappa * (
            a_0 / np.tanh(a_0 * sheath))
    return k2


def thin_k2(skin, half_plasma, sheath):
    return k0**2 * (1 + skin * np.tanh(half_plasma / skin) / sheath)


def leading_correction(skin, half_plasma, sheath):
    """First relative correction to k^2 - k0^2 beyond the thin-sheath law."""
    y = half_plasma / skin
    shift = thin_k2(skin, half_plasma, sheath) - k0**2
    return (shift * skin**2 * (1 + 2 * y / np.sinh(2 * y)) / 2
            + (k0 * skin)**2 + shift * sheath**2 / 3)


# Model parameters
frequency, density = 60e6, 1e17
d, radius, nu = 0.020, 0.25, 1e8
sheaths = [5e-3, 2e-3, 1e-3, 0.5e-3]
s_main = 1e-3
omega = 2 * pi * frequency
k0 = omega / c
omega_p = np.sqrt(density * e**2 / (epsilon_0 * m_e))
delta = c / omega_p
kappa = permittivity(density)
plasma_length = delta * np.tanh(d / delta)

print(f"Frequency: {frequency/1e6:.0f} MHz")
print(f"Electron density: {density:.1e} m^-3")
print(f"Plasma half-thickness d: {d*1e3:.1f} mm")
print(f"Electrode radius R: {radius:.2f} m")
print(f"Plasma angular frequency: {omega_p:.4e} rad/s")
print(f"Relative permittivity: {kappa:.1f}")
print(f"Skin depth delta: {delta*1e3:.3f} mm")
print(f"delta*tanh(d/delta): {plasma_length*1e3:.3f} mm")
print(f"Lower scale for s: {plasma_length/abs(kappa)*1e6:.2f} micrometre")
print(f"Vacuum wavenumber k0: {k0:.4f} m^-1")
print(f"Vacuum wavelength: {2*pi/k0:.4f} m")
print(f"Empty-gap V(0)/V(R): {1/jv(0, k0*radius):.4f}")

# Dispersion relation and thin-sheath law against the field eigenproblem
previous_ratio = 1 / jv(0, k0 * radius)
for s in sheaths:
    k2_field = axial_modes(kappa, d, s)[0][0]
    k2_layer = dispersion_k2(kappa, d, s)
    assert abs(k2_field / k2_layer - 1) < 1e-6
    k_field = np.sqrt(k2_field.real)
    k_thin = np.sqrt(thin_k2(delta, d, s))
    assert abs(k_thin / k_field - 1) < 0.01
    ratio = 1 / jv(0, k_field * radius)
    assert ratio > previous_ratio
    previous_ratio = ratio
    print(f"s = {s*1e3:.1f} mm: k/k0 thin law {k_thin/k0:.4f}, full {k_field/k0:.4f}")
    print(f"  full: wavelength {2*pi/k_field:.4f} m, kR {k_field*radius:.4f}, "
          f"V(0)/V(R) {ratio:.4f}")

# Limits of thin and thick plasma compared with the skin depth
for half, length, label in [(2e-3, 2e-3, "d << delta"), (0.1, delta, "d >> delta")]:
    s_limit = 0.5e-3
    full = np.sqrt(axial_modes(kappa, half, s_limit)[0][0].real) / k0
    limit = np.sqrt(1 + length / s_limit)
    assert abs(full / limit - 1) < 0.02
    print(f"{label}: d {half*1e3:.0f} mm, s {s_limit*1e3:.1f} mm, "
          f"k/k0 limit {limit:.4f}, full {full:.4f}")

# Leading correction, inductance lengths and voltage division in the mode
k2_pair, fields = axial_modes(kappa, d, s_main)
k2_main, k2_edge = k2_pair.real
k_main = np.sqrt(k2_main)
x = d / delta
excess = (k2_main - k0**2) / (thin_k2(delta, d, s_main) - k0**2) - 1
predicted = leading_correction(delta, d, s_main)
assert abs(excess / predicted - 1) < 0.03
print(f"Relative correction to k^2-k0^2, s=1 mm: full {excess:.5f}, "
      f"predicted {predicted:.5f}")
edges = [0, d, d + s_main]
h = fields[:, 0].real
h = h / h[ORDER]
plasma_mass = assemble(edges, [1.0, 0.0], value)
sheath_mass = assemble(edges, [0.0, 1.0], value)
magnetic = h @ plasma_mass @ h
inertia = delta**2 * (h @ assemble(edges, [1.0, 0.0], derivative) @ h)
half_length = plasma_length / 2
half_rest = d / (2 * np.cosh(x)**2)
assert abs(magnetic / (half_length + half_rest) - 1) < 0.01
assert abs(inertia / (half_length - half_rest) - 1) < 0.02
print(f"Plasma inductance lengths: magnetic {magnetic*1e3:.3f} mm, "
      f"inertia {inertia*1e3:.3f} mm")
ones = np.ones(len(h))
division = (h @ plasma_mass @ ones / kappa) / (h @ sheath_mass @ ones)
assert abs(division / (-(k2_main/k0**2 - 1) / abs(kappa)) - 1) < 0.01
print(f"Plasma voltage / sheath voltage, s=1 mm: {division:.5f}")

# Evanescent edge mode: decay and integrated-voltage identity
assert k2_edge < 0
edge_decay = 1 / np.sqrt(-k2_edge)
assert edge_decay < d
h_edge = fields[:, 1].real
weighted = h_edge @ (plasma_mass / kappa + sheath_mass) @ ones
unweighted = h_edge @ (plasma_mass + sheath_mass) @ ones
assert abs(weighted / (k0**2 / k2_edge * unweighted) - 1) < 1e-4
print(f"Decay length of slowest evanescent mode: {edge_decay*1e3:.2f} mm")

# Two-dimensional Maxwell problem driven by uniform H_phi at the outer edge
r_edges = [0, 0.15, 0.23, radius]
r_mass = assemble(r_edges, [1.0] * 3, radial_value)
# The axis function is excluded below because H_phi vanishes at r = 0.
r_curl = assemble(r_edges, [1.0] * 3, radial_curl)
z_mass = assemble(edges, [1.0, 1.0], value)
z_weighted = assemble(edges, [1 / kappa, 1.0], value)
z_stiff = assemble(edges, [1 / kappa, 1.0], derivative)
system = (np.kron(r_mass, z_stiff - k0**2 * z_mass)
          + np.kron(r_curl, z_weighted))
nz, nr = len(z_mass), len(r_mass)
free = np.arange(nz, (nr - 1) * nz)
driven = np.arange((nr - 1) * nz, nr * nz)
solution = np.zeros(nr * nz)
solution[driven] = 1
solution[free] = np.linalg.solve(system[np.ix_(free, free)],
                                 -system[np.ix_(free, driven)] @ np.ones(nz))
h_integral = solution.reshape(nr, nz) @ z_weighted @ np.ones(nz)


def driven_voltage(r, element):
    a, b = r_edges[element], r_edges[element + 1]
    nodes = a + (b - a) * (UNIT_NODES + 1) / 2
    data = h_integral[element * ORDER:(element + 1) * ORDER + 1]
    poly = leg.Legendre.fit(nodes, data, ORDER, domain=[a, b])
    return 2 * poly.deriv()(0) if r == 0 else poly.deriv()(r) + poly(r) / r


v_centre = driven_voltage(0, 0)
inner_ratio = v_centre / driven_voltage(r_edges[1], 0)
edge_ratio = v_centre / driven_voltage(radius, 2)
inner_mode = 1 / jv(0, k_main * r_edges[1])
edge_mode = 1 / jv(0, k_main * radius)
assert abs(inner_ratio / inner_mode - 1) < 1e-4
# With this uniform feed, evanescent fields change the edge voltage by a few per cent.
assert abs(edge_ratio / edge_mode - 1) < 0.04
assert edge_ratio > 1
print(f"Driven 2D, s=1 mm: V(0)/V(0.15 m) {inner_ratio:.5f}, mode {inner_mode:.5f}")
print(f"Driven 2D, s=1 mm: V(0)/V(R) {edge_ratio:.4f}, mode {edge_mode:.4f}")

# Sheath thickness for a ten-per-cent voltage drop and for an edge node
x_ten = brentq(lambda y: jv(0, y) - 0.9, 0.1, 1.5)
x_node = jn_zeros(0, 1)[0]
s_ten, s_node = [plasma_length / ((y / (k0 * radius))**2 - 1)
                 for y in (x_ten, x_node)]
for s, target in [(s_ten, x_ten), (s_node, x_node)]:
    k_check = np.sqrt(axial_modes(kappa, d, s)[0][0].real)
    assert abs(k_check * radius / target - 1) < 0.02
print(f"kR for 10% drop: {x_ten:.4f}; thin-law sheath thickness: {s_ten*1e3:.3f} mm")
print(f"kR for edge node: {x_node:.4f}; thin-law sheath thickness: {s_node*1e3:.3f} mm")

# Collisions: complex wavenumber, validity of the law, limit of centre-high voltage
for rate in [nu, omega, 10 * omega]:
    kappa_c = permittivity(density, rate)
    k2_c = axial_modes(kappa_c, d, s_main)[0][0]
    skin_c = delta * np.sqrt(1 - 1j * rate / omega)
    k2_law = thin_k2(skin_c, d, s_main)
    eta = leading_correction(skin_c, d, s_main)
    assert abs(k2_c / dispersion_k2(kappa_c, d, s_main) - 1) < 1e-6
    # What remains after the first-order correction must be of second order.
    remainder = (k2_c - k0**2) / (k2_law - k0**2) - 1 - eta
    assert abs(remainder) < 2 * abs(eta)**2
    law_error = abs(k2_law / k2_c - 1)
    if rate <= omega:
        assert law_error < 0.02
    assert k2_c.real > k0**2
    print(f"nu/omega {rate/omega:.4f}, s=1 mm: |error| of thin law for k^2 "
          f"{law_error:.4f}, |eta| {abs(eta):.4f}")
    if rate == nu:
        k_c = np.sqrt(k2_c)
ratio_c = 1 / abs(jv(0, k_c * radius))
radii = np.linspace(0.1, 60, 6000)
reversed_radii = radii[abs(jv(0, k_c * radii)) > 1]
assert ratio_c > 1 and len(reversed_radii) > 0
print(f"Collision rate of the example: {nu:.1e} s^-1")
print(f"Collisional k, s=1 mm: {k_c.real:.4f} {k_c.imag:+.4f}i m^-1")
print(f"Collisional |V(0)/V(R)|, s=1 mm: {ratio_c:.4f}")
print(f"Radius where edge first exceeds centre: {reversed_radii[0]:.1f} m")
print("verified")
```

Running it gives:

```
Frequency: 60 MHz
Electron density: 1.0e+17 m^-3
Plasma half-thickness d: 20.0 mm
Electrode radius R: 0.25 m
Plasma angular frequency: 1.7840e+10 rad/s
Relative permittivity: -2238.3
Skin depth delta: 16.805 mm
delta*tanh(d/delta): 13.958 mm
Lower scale for s: 6.24 micrometre
Vacuum wavenumber k0: 1.2575 m^-1
Vacuum wavelength: 4.9965 m
Empty-gap V(0)/V(R): 1.0252
s = 5.0 mm: k/k0 thin law 1.9472, full 1.9482
  full: wavelength 2.5647 m, kR 0.6125, V(0)/V(R) 1.1008
s = 2.0 mm: k/k0 thin law 2.8247, full 2.8281
  full: wavelength 1.7667 m, kR 0.8891, V(0)/V(R) 1.2316
s = 1.0 mm: k/k0 thin law 3.8676, full 3.8766
  full: wavelength 1.2889 m, kR 1.2187, V(0)/V(R) 1.5111
s = 0.5 mm: k/k0 thin law 5.3774, full 5.4021
  full: wavelength 0.9249 m, kR 1.6983, V(0)/V(R) 2.5064
d << delta: d 2 mm, s 0.5 mm, k/k0 limit 2.2361, full 2.2338
d >> delta: d 100 mm, s 0.5 mm, k/k0 limit 5.8830, full 5.9057
Relative correction to k^2-k0^2, s=1 mm: full 0.00497, predicted 0.00496
Plasma inductance lengths: magnetic 10.049 mm, inertia 3.910 mm
Plasma voltage / sheath voltage, s=1 mm: -0.00623
Decay length of slowest evanescent mode: 10.16 mm
Driven 2D, s=1 mm: V(0)/V(0.15 m) 1.14846, mode 1.14846
Driven 2D, s=1 mm: V(0)/V(R) 1.5349, mode 1.5111
kR for 10% drop: 0.6406; thin-law sheath thickness: 4.428 mm
kR for edge node: 2.4048; thin-law sheath thickness: 0.243 mm
nu/omega 0.2653, s=1 mm: |error| of thin law for k^2 0.0049, |eta| 0.0052
nu/omega 1.0000, s=1 mm: |error| of thin law for k^2 0.0081, |eta| 0.0087
nu/omega 10.0000, s=1 mm: |error| of thin law for k^2 0.0883, |eta| 0.0931
Collision rate of the example: 1.0e+08 s^-1
Collisional k, s=1 mm: 4.9049 -0.1663i m^-1
Collisional |V(0)/V(R)|, s=1 mm: 1.5185
Radius where edge first exceeds centre: 19.2 m
verified
```
